# Why gate-set tomography determines a gate set only up to gauge: test program

```python
# Result under test: the circuit probabilities p = <<E| G_last ... G_first |rho>>
# are unchanged by rho -> B rho, G -> B G B^-1, E -> E B^-1 with one invertible B,
# and for informationally complete data this is the whole ambiguity.
# rho: state, G: gate matrix, E: effect of outcome 0, all in the basis of
# Pauli matrices divided by sqrt(2). Z = +1 is the qubit ground state.
# Words such as "XY" list gates in order of time: X first, then Y.
import itertools
import numpy as np
from scipy.linalg import expm
from scipy.constants import h, k as k_boltzmann

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
PAULI = [I2, SX, SY, SZ]
AXIS = {"X": SX, "Y": SY}

# Rough typical transmon values and chosen gauge parameters
t_gate, T1, T2 = 30e-9, 60e-6, 50e-6
prep_error, miss_ground, miss_excited = 0.02, 0.02, 0.04
theta, scale = 0.05, 0.98
frequency, temperature, anharmonicity = 5e9, 0.050, -250e6
drift, shots = 1e3, 10000


def liouvillian(axis, detuning=0.0):
    """Lindblad generator acting on row-stacked density matrices."""
    ham = (np.pi / 2 / t_gate) * axis / 2 + 2 * np.pi * detuning * SZ / 2
    lower = np.array([[0, 1], [0, 0]], dtype=complex) / np.sqrt(T1)
    dephase = np.sqrt((1 / T2 - 1 / (2 * T1)) / 2) * SZ
    gen = -1j * (np.kron(ham, I2) - np.kron(I2, ham.T))
    for c in (lower, dephase):
        n = c.conj().T @ c
        gen += np.kron(c, c.conj()) - (np.kron(n, I2) + np.kron(I2, n.T)) / 2
    return gen


def lindblad_step(axis, detuning=0.0):
    prop = expm(liouvillian(axis, detuning) * t_gate)
    return lambda r: (prop @ r.reshape(4)).reshape(2, 2)


def to_vector(op):
    return np.array([np.trace(p @ op).real for p in PAULI]) / np.sqrt(2)


def to_operator(vec):
    return sum(v * p for v, p in zip(vec, PAULI)) / np.sqrt(2)


def transfer_matrix(step):
    return np.array([to_vector(step(p / np.sqrt(2))) for p in PAULI]).T


def choi(G):
    J = np.zeros((4, 4), dtype=complex)
    for a in range(2):
        for b in range(2):
            unit = np.zeros((2, 2), dtype=complex)
            unit[a, b] = 1
            vec = np.array([np.trace(p @ unit) for p in PAULI]) / np.sqrt(2)
            J += np.kron(unit, to_operator(G @ vec))
    return J


def kraus_step(G):
    """Rebuild a physical operation from its gate matrix."""
    vals, vecs = np.linalg.eigh(choi(G))
    assert vals.min() > -1e-12
    ops = [np.sqrt(max(v, 0)) * vecs[:, i].reshape(2, 2).T
           for i, v in enumerate(vals)]
    assert np.allclose(sum(K.conj().T @ K for K in ops), I2, atol=1e-11)
    return lambda r: sum(K @ r @ K.conj().T for K in ops)


def evolve(word, state, steps):
    for letter in word:
        state = steps[letter](state)
    return state


def born(word, state, steps, effect):
    return np.trace(effect @ evolve(word, state, steps)).real


def product(word, vec, gates, row):
    for letter in word:
        vec = gates[letter] @ vec
    return row @ vec


def infidelity(step, axis):
    """Average over the six Pauli eigenstates, equal to the uniform average."""
    U = expm(-1j * np.pi / 4 * axis)
    total = 0
    for p in PAULI[1:]:
        for sign in (1, -1):
            psi = (I2 + sign * p) / 2
            total += np.trace(U @ psi @ U.conj().T @ step(psi)).real
    return 1 - total / 6


# Original laboratory
rho_a = np.diag([1 - prep_error, prep_error]).astype(complex)
eff_a = np.diag([1 - miss_ground, miss_excited]).astype(complex)
steps_a = {g: lindblad_step(AXIS[g]) for g in "XY"}
gates_a = {g: transfer_matrix(steps_a[g]) for g in "XY"}
vec_a, row_a = to_vector(rho_a), to_vector(eff_a)

# Second laboratory, obtained with one gauge matrix B
rotation = np.eye(4)
rotation[1:3, 1:3] = [[np.cos(theta), -np.sin(theta)],
                      [np.sin(theta), np.cos(theta)]]
B = rotation @ np.diag([1, scale, scale, scale])
B_inv = np.linalg.inv(B)
gates_b = {g: B @ gates_a[g] @ B_inv for g in "XY"}
steps_b = {g: kraus_step(gates_b[g]) for g in "XY"}
rho_b, eff_b = to_operator(B @ vec_a), to_operator(row_a @ B_inv)
assert np.linalg.eigvalsh(rho_b).min() > 0
assert np.linalg.eigvalsh(eff_b).min() > 0
assert np.linalg.eigvalsh(eff_b).max() < 1

# Same statistics from two different physical simulations
rng = np.random.default_rng(7)
short_words = ["".join(w) for n in range(7)
               for w in itertools.product("XY", repeat=n)]
long_words = ["".join(rng.choice(["X", "Y"], 64)) for _ in range(10)]
words = short_words + long_words
p_a = np.array([born(w, rho_a, steps_a, eff_a) for w in words])
p_b = np.array([born(w, rho_b, steps_b, eff_b) for w in words])
diff_physical = np.abs(p_a - p_b).max()
assert diff_physical < 1e-11

# A general invertible B, with no physical restriction
R = rng.normal(size=(4, 4)) + 2 * np.eye(4)
cond_R = np.linalg.cond(R)
assert cond_R < 1e3
R_inv = np.linalg.inv(R)
gates_r = {g: R @ gates_a[g] @ R_inv for g in "XY"}
p_r = np.array([product(w, R @ vec_a, gates_r, row_a @ R_inv) for w in words])
diff_random = np.abs(p_a - p_r).max()
assert diff_random < 1e-9  # rounding is amplified by the condition number

# A 5% stretch along z alone gives an X gate that is not completely positive
S = np.diag([1, 1, 1, 1.05])
S_inv = np.linalg.inv(S)
gates_s = {g: S @ gates_a[g] @ S_inv for g in "XY"}
p_s = np.array([product(w, S @ vec_a, gates_s, row_a @ S_inv) for w in words])
choi_stretched = np.linalg.eigvalsh(choi(gates_s["X"])).min()
assert np.abs(p_s - p_a).max() < 1e-11 and choi_stretched < -0.01

# Transforming only one gate is observable
mixed = {"X": steps_b["X"], "Y": steps_a["Y"]}
rotated_x = kraus_step(rotation @ gates_a["X"] @ rotation.T)
mixed["X"] = rotated_x
p_xy = born("XY", rho_a, steps_a, eff_a)
p_xy_mixed = born("XY", rho_a, mixed, eff_a)
r_z = np.trace(SZ @ rho_a).real
e_z = np.trace(SZ @ eff_a).real
predicted_shift = -0.5 * r_z * e_z * np.sin(theta)
assert abs(p_xy_mixed - p_xy - predicted_shift) < 1e-4  # gate decay omitted

# Reconstruction from probabilities alone
fid = ["", "X", "Y", "XX"]


def data(middle):
    return np.array([[born(f + middle + m, rho_a, steps_a, eff_a)
                      for f in fid] for m in fid])


P = data("")
est = {g: np.linalg.solve(P, data(g)) for g in "XY"}
vec_e = np.linalg.solve(P, [born(m, rho_a, steps_a, eff_a) for m in fid])
row_e = np.array([born(f, rho_a, steps_a, eff_a) for f in fid])
p_e = np.array([product(w, vec_e, est, row_e) for w in long_words])
diff_reconstructed = np.abs(p_e - p_a[len(short_words):]).max()
assert diff_reconstructed < 1e-9
F_a = np.array([to_vector(evolve(f, rho_a, steps_a)) for f in fid]).T
F_b = np.array([to_vector(evolve(f, rho_b, steps_b)) for f in fid]).T
diff_B = np.abs(F_b @ np.linalg.inv(F_a) - B).max()
assert diff_B < 1e-10

# Invariant eigenvalues: data against the Lindblad generator
eig_data = np.linalg.eigvals(est["X"])
eig_gen = np.exp(np.linalg.eigvals(liouvillian(SX)) * t_gate)
assert max(np.abs(eig_gen - e).min() for e in eig_data) < 1e-9
assert max(np.abs(eig_data - e).min() for e in eig_gen) < 1e-9
turn = eig_data[np.argmax(eig_data.imag)]

# Null directions of the data, with derivatives from complex steps
point = np.concatenate([vec_a, gates_a["X"].ravel(),
                        gates_a["Y"].ravel(), row_a])
rank_words = [w for w in short_words if len(w) <= 5]


def all_probabilities(x):
    gates = {"X": x[4:20].reshape(4, 4), "Y": x[20:36].reshape(4, 4)}
    return np.array([product(w, x[:4], gates, x[36:]) for w in rank_words])


jac = np.zeros((len(rank_words), 40))
for j in range(40):
    shifted = point.astype(complex)
    shifted[j] += 1e-30j
    jac[:, j] = all_probabilities(shifted).imag / 1e-30
fixed = [0] + list(range(4, 8)) + list(range(20, 24))
free = [j for j in range(40) if j not in fixed]
counts = []
for columns, gauge_dim in ((list(range(40)), 16), (free, 12)):
    sv = np.linalg.svd(jac[:, columns], compute_uv=False)
    rank = int(np.sum(sv > 1e-9 * sv[0]))
    assert len(columns) - rank == gauge_dim
    assert sv[rank - 1] / sv[0] > 1e-4 and sv[rank] / sv[0] < 1e-12
    counts.append((len(columns), rank, len(columns) - rank))

# Infidelity depends on the frame, but not on the Bloch scale
inf_a = {g: infidelity(steps_a[g], AXIS[g]) for g in "XY"}
inf_b = {g: infidelity(steps_b[g], AXIS[g]) for g in "XY"}
frame_term = (1 - np.cos(theta)) * (3 + np.cos(theta)) / 6
n_axis = np.cos(theta) * SX + np.sin(theta) * SY
U_n = expm(-1j * np.pi / 4 * n_axis)
assert abs(infidelity(lambda r: U_n @ r @ U_n.conj().T, SX) - frame_term) < 1e-12
assert abs(inf_b["X"] - inf_a["X"] - frame_term) < 3e-6  # noise times theta^2
D = np.diag([1, scale, scale, scale])
only_scaled = kraus_step(D @ gates_a["X"] @ np.linalg.inv(D))
assert abs(infidelity(only_scaled, SX) - inf_a["X"]) < 1e-11

# Smallest Bloch scale allowed by the readout effect
e_0 = np.trace(eff_a).real
scale_min = e_z / min(e_0, 2 - e_0)
for s, allowed in ((scale_min * 1.0001, True), (scale_min * 0.9999, False)):
    D = np.diag([1, s, s, s])
    ev = np.linalg.eigvalsh(to_operator(row_a @ np.linalg.inv(D)))
    assert (ev.min() >= 0 and ev.max() <= 1) == allowed
    kraus_step(D @ gates_a["X"] @ np.linalg.inv(D))
prep_error_max = (1 - scale_min * r_z) / 2


# Neglected third level, with a raised-cosine pulse
def three_level(steps):
    a = np.diag([1, np.sqrt(2)], 1).astype(complex)
    U, dt = np.eye(3, dtype=complex), t_gate / steps
    for n in range(steps):
        t = (n + 0.5) * dt
        drive = np.pi / 2 / t_gate * (1 - np.cos(2 * np.pi * t / t_gate))
        ham = (np.diag([0, 0, 2 * np.pi * anharmonicity])
               + drive / 2 * (a + a.conj().T))
        U = expm(-1j * ham * dt) @ U
    V = U[:2, :2]
    kept = np.trace(V.conj().T @ V).real
    overlap = abs(np.trace(expm(1j * np.pi / 4 * SX) @ V)) ** 2
    return 1 - kept / 2, 1 - (overlap + kept) / 6


leak_coarse, coh_coarse = three_level(1000)
leakage, coherent = three_level(2000)
assert abs(leakage - leak_coarse) < 0.05 * leakage
assert abs(coherent - coh_coarse) < 0.01 * coherent

# Other neglected effects
boltzmann = np.exp(-h * frequency / (k_boltzmann * temperature))
thermal = boltzmann / (1 + boltzmann)
upward = thermal * t_gate / T1
steps_d = {g: lindblad_step(AXIS[g], drift) for g in "XY"}
drift_change = max(abs(born(w, rho_a, steps_d, eff_a)
                       - born(w, rho_a, steps_a, eff_a)) for w in long_words)
shot_noise = np.sqrt(p_xy * (1 - p_xy) / shots)

print(f"Gate time: {t_gate*1e9:.0f} ns; T1: {T1*1e6:.0f} us; T2: {T2*1e6:.0f} us")
print(f"Gauge B: frame angle {theta:.3f} rad, Bloch scale {scale:.3f}")
print("Gauge matrix B (dimensionless), rows:")
for line in B:
    print("  " + " ".join(f"{v:9.6f}" for v in line))
print("X gate matrix, original (dimensionless), rows:")
for line in gates_a["X"]:
    print("  " + " ".join(f"{v + 0.0:9.6f}" for v in line))
print("X gate matrix, transformed (dimensionless), rows:")
for line in gates_b["X"]:
    print("  " + " ".join(f"{v + 0.0:9.6f}" for v in line))
print("Probability of outcome 0: circuit, original, transformed")
for w in ["", "X", "XY", "XX", "XYXXY"]:
    print(f"  {w or '(none)':7s} {born(w, rho_a, steps_a, eff_a):.8f}"
          f" {born(w, rho_b, steps_b, eff_b):.8f}")
print(f"Circuits compared: {len(words)} (up to 6 gates, and 10 of 64 gates)")
print(f"Largest probability difference, physical B: {diff_physical:.1e}")
print(f"Random B: condition number {cond_R:.2f}, difference {diff_random:.1e}")
print(f"Preparation error: {prep_error:.4f} -> {rho_b[1, 1].real:.4f}")
print(f"Readout error, ground: {miss_ground:.4f} -> {1-eff_b[0, 0].real:.4f}")
print(f"Readout error, excited: {miss_excited:.4f} -> {eff_b[1, 1].real:.4f}")
print(f"Smallest scale allowed by readout: {scale_min:.4f}")
print(f"Preparation error at that scale: {prep_error_max:.4f}")
for g in "XY":
    print(f"{g} gate average infidelity: {inf_a[g]:.3e} -> {inf_b[g]:.3e}")
print(f"Infidelity from frame angle alone: {frame_term:.3e}")
print(f"X eigenvalue from data: modulus {abs(turn):.6f},"
      f" phase {np.degrees(np.angle(turn)):.4f} deg")
print(f"Only X rotated, circuit XY: {p_xy:.6f} -> {p_xy_mixed:.6f}")
print(f"Predicted shift, gate decay omitted: {predicted_shift:.6f}")
print(f"Stretch 1.05 along z: lowest Choi eigenvalue {choi_stretched:.4f}")
print(f"Reconstruction error, 64-gate circuits: {diff_reconstructed:.1e}")
print(f"Error of B recovered from prepared states: {diff_B:.1e}")
for name, c in zip(("Unrestricted", "Trace-preserving"), counts):
    print(f"{name}: {c[0]} parameters, rank {c[1]}, gauge {c[2]}")
print(f"Third level: frequency offset {anharmonicity/1e6:.0f} MHz")
print(f"Neglected mean leakage per X gate, raised-cosine pulse: {leakage:.1e}")
print(f"Neglected third-level infidelity, uncorrected, in a fixed frame: {coherent:.1e}")
print(f"Qubit {frequency/1e9:.1f} GHz at {temperature*1e3:.0f} mK:"
      f" excited population {thermal:.4f}")
print(f"Neglected thermal excitation per gate: {upward:.1e}")
print(f"Drift {drift/1e3:.0f} kHz: probability change {drift_change:.1e} (64 gates)")
print(f"Sampling error, XY, {shots} shots: {shot_noise:.4f}")
print("verified")
```

Output:

```
Gate time: 30 ns; T1: 60 us; T2: 50 us
Gauge B: frame angle 0.050 rad, Bloch scale 0.980
Gauge matrix B (dimensionless), rows:
   1.000000  0.000000  0.000000  0.000000
   0.000000  0.978775 -0.048980  0.000000
   0.000000  0.048980  0.978775  0.000000
   0.000000  0.000000  0.000000  0.980000
X gate matrix, original (dimensionless), rows:
   1.000000  0.000000  0.000000  0.000000
   0.000000  0.999400  0.000000  0.000000
  -0.000318  0.000000 -0.000032 -0.999450
   0.000318  0.000000  0.999450  0.000032
X gate matrix, transformed (dimensionless), rows:
   1.000000  0.000000  0.000000  0.000000
   0.000016  0.996904  0.049888  0.049952
  -0.000311  0.049888  0.002465 -0.998201
   0.000312 -0.049952  0.998201  0.000032
Probability of outcome 0: circuit, original, transformed
  (none)  0.96120000 0.96120000
  X       0.51016394 0.51016394
  XY      0.51014959 0.51014959
  XX      0.05929616 0.05929616
  XYXXY   0.50983673 0.50983673
Circuits compared: 137 (up to 6 gates, and 10 of 64 gates)
Largest probability difference, physical B: 6.7e-15
Random B: condition number 42.21, difference 2.6e-13
Preparation error: 0.0200 -> 0.0296
Readout error, ground: 0.0200 -> 0.0104
Readout error, excited: 0.0400 -> 0.0304
Smallest scale allowed by readout: 0.9592
Preparation error at that scale: 0.0396
X gate average infidelity: 2.833e-04 -> 1.116e-03
Y gate average infidelity: 2.833e-04 -> 1.116e-03
Infidelity from frame angle alone: 8.329e-04
X eigenvalue from data: modulus 0.999450, phase 90.0000 deg
Only X rotated, circuit XY: 0.510150 -> 0.487616
Predicted shift, gate decay omitted: -0.022551
Stretch 1.05 along z: lowest Choi eigenvalue -0.0485
Reconstruction error, 64-gate circuits: 2.8e-15
Error of B recovered from prepared states: 6.1e-16
Unrestricted: 40 parameters, rank 24, gauge 16
Trace-preserving: 31 parameters, rank 19, gauge 12
Third level: frequency offset -250 MHz
Neglected mean leakage per X gate, raised-cosine pulse: 3.1e-07
Neglected third-level infidelity, uncorrected, in a fixed frame: 2.2e-04
Qubit 5.0 GHz at 50 mK: excited population 0.0082
Neglected thermal excitation per gate: 4.1e-06
Drift 1 kHz: probability change 1.0e-04 (64 gates)
Sampling error, XY, 10000 shots: 0.0050
verified
```
